# Film thickness from X-ray reflectivity fringes, with the refraction correction: a numerical check

```python
"""X-ray reflectivity fringes and film thickness.

Result under test: fringes of spacing dq in the wavevector transfer
q = (4 pi / wavelength) sin(theta) give a film thickness d = 2 pi / dq far above
the critical edge; with refraction, d = 2 pi N / (q1_b - q1_a) for N fringes,
where q1 = sqrt(q^2 - qc^2) and qc^2 = 16 pi r_e rho (rho = electron density).
Lengths are in nm, q in 1/nm. The check solves the wave equation through the
layers and locates the fringe maxima numerically.
"""
import numpy as np
from scipy import constants
from scipy.special import erf

r_e = constants.physical_constants["classical electron radius"][0] * 1e9
pi = np.pi

# Inputs: the reading, and rough typical values for the materials
spacing = 0.126
n_fringes = 10
q_a = 1.5
wavelength = 0.154
cell_edge = 0.405
rho_film = 4 * 13 / cell_edge**3
rho_substrate = 1200.0
rho_oxide = 950.0
oxide_width = 3.0
roughness = 0.5
absorption_length = 75e3
force_per_width = 10.0


def edge_squared(rho):
    return 16 * pi * r_e * rho


qc2_film = edge_squared(rho_film)
qc2_sub = edge_squared(rho_substrate)
qc2_oxide = edge_squared(rho_oxide)


def inside(q, qc2):
    return np.sqrt(q**2 - qc2 + 0j)


def reflectivity(q, layers, qc2_bottom):
    """Carry the wave and its slope from the substrate up to the surface.

    layers: (width, qc2) from top to bottom."""
    wave = np.ones_like(q, dtype=complex)
    slope = 0.5j * inside(q, qc2_bottom)
    for width, qc2 in reversed(layers):
        k = inside(q, qc2) / 2
        c, s = np.cos(k * width), np.sin(k * width)
        wave, slope = wave * c - slope * s / k, slope * c + k * wave * s
    k0 = q / 2
    return abs((1j * k0 * wave - slope) / (1j * k0 * wave + slope))**2


def maxima(q, signal):
    i = np.where((signal[1:-1] > signal[:-2])
                 & (signal[1:-1] >= signal[2:]))[0] + 1
    left, mid, right = signal[i - 1], signal[i], signal[i + 1]
    return q[i] + 0.5 * (q[1] - q[0]) * (left - right) / (left - 2 * mid + right)


def read_fringes(q, refl):
    """Mean spacing, simple thickness, refraction-corrected thickness."""
    peaks = maxima(q, refl * q**4)
    peaks = peaks[(peaks > 1.45) & (peaks < 2.85)]
    count = len(peaks) - 1
    dq = (peaks[-1] - peaks[0]) / count
    q1 = inside(peaks, qc2_film).real
    return dq, 2 * pi / dq, 2 * pi * count / (q1[-1] - q1[0])


# Thickness from the reading
q_b = q_a + n_fringes * spacing
q_mid = (q_a + q_b) / 2
d_simple = 2 * pi / spacing
q1_a, q1_b = (inside(x, qc2_film).real for x in (q_a, q_b))
d = 2 * pi * n_fringes / (q1_b - q1_a)
d_low, d_high = 2 * pi / 0.1265, 2 * pi / 0.1255
assert abs(d_simple - 50) < 0.5 and abs(d - 50) < 1.5

# Critical edge from Snell's law with the refractive index itself
delta = r_e * rho_film * wavelength**2 / (2 * pi)
theta_c = np.arccos(1 - delta)
qc_snell = 4 * pi / wavelength * np.sin(theta_c)
assert abs(qc_snell / np.sqrt(qc2_film) - 1) < 1e-4

# Sharp film: wave equation against the two-interface formula
q = np.arange(0.6, 3.0, 5e-4)
sharp = reflectivity(q, [(d, qc2_film)], qc2_sub)
q1, q2 = inside(q, qc2_film), inside(q, qc2_sub)
top, bottom = (q - q1) / (q + q1), (q1 - q2) / (q1 + q2)
phase = np.exp(1j * q1 * d)
two_faces = abs((top + bottom * phase) / (1 + top * bottom * phase))**2
assert np.allclose(sharp, two_faces, rtol=1e-7, atol=0)

# Fringe maxima of the computed curve against the thickness rules
dq_sim, simple_sim, corrected_sim = read_fringes(q, sharp)
assert abs(dq_sim - spacing) < 3e-4
assert abs(corrected_sim - d) < 0.05
assert 0.3 < simple_sim - d < 1.2

# A neighbouring pair near the edge, where the simple rule fails
pair = maxima(q, sharp * q**4)[:2]
gap = pair[1] - pair[0]
gap_rule = 2 * pi / d * inside(pair, qc2_film).real.mean() / pair.mean()
d_near_edge = 2 * pi / gap
assert abs(gap / gap_rule - 1) < 0.01
assert d_near_edge > 1.05 * d

# Absorption: loss of the beam that crosses the film twice, estimated with the
# angle outside the film (refraction makes the path and the loss slightly larger)
beta = wavelength / (4 * pi * absorption_length)
absorb = 8 * beta * (2 * pi / wavelength)**2
sin_mid = q_mid * wavelength / (4 * pi)
loss = 1 - np.exp(-2 * d / (sin_mid * absorption_length))
loss_wave = 1 - abs(np.exp(1j * d * inside(q_mid, qc2_film - 1j * absorb)))**2
assert abs(loss_wave / loss - 1) < 0.03
lossy = reflectivity(q, [(d, qc2_film - 1j * absorb)], qc2_sub)
d_lossy = read_fringes(q, lossy)[2]
assert abs(d_lossy - d) < 0.05

# Roughness: both interfaces graded, cut into thin slices
step = 0.1
offsets = np.arange(-2.5 + step / 2, 2.5, step)
grade = 0.5 * (1 + erf(offsets / (np.sqrt(2) * roughness)))
graded = [(step, qc2_film * g) for g in grade]
graded.append((d - 5.0, qc2_film))
graded += [(step, qc2_film + (qc2_sub - qc2_film) * g) for g in grade]
rough = reflectivity(q, graded, qc2_sub)
d_rough = read_fringes(q, rough)[2]
near_two = abs(q - 2.0) < spacing / 2
weakening = np.mean(rough[near_two] / sharp[near_two])
assert abs(d_rough - d) < 0.1
assert abs(weakening / np.exp(-(2.0 * roughness)**2) - 1) < 0.06

# Surface oxide: same total thickness, less metal
metal_width = d - oxide_width
oxidized = reflectivity(
    q, [(oxide_width, qc2_oxide), (metal_width, qc2_film)], qc2_sub)
d_oxidized = read_fringes(q, oxidized)[2]
assert abs(d_oxidized - d) < 0.6
assert abs(d_oxidized - d) < abs(d_oxidized - metal_width)


def two_theta(qv):
    return 2 * np.degrees(np.arcsin(qv * wavelength / (4 * pi)))


def stress(width):
    return force_per_width / (width * 1e-9) / 1e6


print("INPUTS")
print(f"fringe spacing                       {spacing:.3f} 1/nm")
print(f"number of fringes                    {n_fringes}")
print(f"first and last q                     {q_a:.2f}, {q_b:.2f} 1/nm")
print(f"wavelength (rough)                   {wavelength:.3f} nm")
print(f"Al cell edge (rough)                 {cell_edge:.3f} nm")
print(f"substrate electron density (rough)   {rho_substrate:.0f} 1/nm^3")
print(f"oxide electron density (rough)       {rho_oxide:.0f} 1/nm^3")
print(f"absorption length in Al (rough)      {absorption_length:.0f} nm")
print(f"force per width (chosen)             {force_per_width:.0f} N/m")
print("THICKNESS")
print(f"simple thickness 2 pi/dq             {d_simple:.2f} nm")
print(f"range from rounding of dq            {d_low:.2f} to {d_high:.2f} nm")
print(f"if q lacked the 2 pi: 1/dq           {1 / spacing:.2f} nm")
print(f"classical electron radius            {r_e:.4e} nm")
print(f"Al electron density                  {rho_film:.0f} 1/nm^3")
print(f"qc^2 of Al                           {qc2_film:.4f} 1/nm^2")
print(f"qc of Al                             {np.sqrt(qc2_film):.3f} 1/nm")
print(f"q1 at first and last fringe          {q1_a:.4f}, {q1_b:.4f} 1/nm")
print(f"refraction-corrected thickness       {d:.2f} nm")
print(f"excess of simple thickness           {d_simple - d:.2f} nm")
print(f"relative excess                      {100 * (d_simple / d - 1):.1f} %")
print(f"2theta at first and last fringe      "
      f"{two_theta(q_a):.2f}, {two_theta(q_b):.2f} deg")
print(f"mean fringe spacing in 2theta        "
      f"{(two_theta(q_b) - two_theta(q_a)) / n_fringes:.3f} deg")
print("COMPUTED REFLECTIVITY CURVE OF THE CORRECTED FILM")
print(f"mean spacing of maxima               {dq_sim:.4f} 1/nm")
print(f"simple thickness from maxima         {simple_sim:.2f} nm")
print(f"corrected thickness from maxima      {corrected_sim:.2f} nm")
print(f"pair near the edge, q                {pair[0]:.3f}, {pair[1]:.3f} 1/nm")
print(f"spacing of that pair                 {gap:.4f} 1/nm")
print(f"spacing by the refraction rule       {gap_rule:.4f} 1/nm")
print(f"simple thickness from that pair      {d_near_edge:.1f} nm")
print("NEGLECTED EFFECTS")
print(f"absorption loss at outside angle     {100 * loss:.1f} %")
print(f"thickness read with absorption       {d_lossy:.2f} nm")
print(f"roughness assumed                    {roughness:.1f} nm")
print(f"reflectivity factor at q = 2 1/nm    {weakening:.2f}")
print(f"thickness read with roughness        {d_rough:.2f} nm")
print(f"oxide and metal thickness            "
      f"{oxide_width:.1f}, {metal_width:.2f} nm")
print(f"thickness read with oxide            {d_oxidized:.2f} nm")
print("STRESS")
print(f"stress with simple thickness         {stress(d_simple):.1f} MPa")
print(f"stress with corrected thickness      {stress(d):.1f} MPa")
print(f"stress if only the metal carries it  {stress(metal_width):.1f} MPa")
print("all good")
```

It prints:

```
INPUTS
fringe spacing                       0.126 1/nm
number of fringes                    10
first and last q                     1.50, 2.76 1/nm
wavelength (rough)                   0.154 nm
Al cell edge (rough)                 0.405 nm
substrate electron density (rough)   1200 1/nm^3
oxide electron density (rough)       950 1/nm^3
absorption length in Al (rough)      75000 nm
force per width (chosen)             10 N/m
THICKNESS
simple thickness 2 pi/dq             49.87 nm
range from rounding of dq            49.67 to 50.07 nm
if q lacked the 2 pi: 1/dq           7.94 nm
classical electron radius            2.8179e-06 nm
Al electron density                  783 1/nm^3
qc^2 of Al                           0.1109 1/nm^2
qc of Al                             0.333 1/nm
q1 at first and last fringe          1.4626, 2.7398 1/nm
refraction-corrected thickness       49.19 nm
excess of simple thickness           0.67 nm
relative excess                      1.4 %
2theta at first and last fringe      2.11, 3.88 deg
mean fringe spacing in 2theta        0.177 deg
COMPUTED REFLECTIVITY CURVE OF THE CORRECTED FILM
mean spacing of maxima               0.1261 1/nm
simple thickness from maxima         49.82 nm
corrected thickness from maxima      49.19 nm
pair near the edge, q                0.608, 0.719 1/nm
spacing of that pair                 0.1110 1/nm
spacing by the refraction rule       0.1103 1/nm
simple thickness from that pair      56.6 nm
NEGLECTED EFFECTS
absorption loss at outside angle     4.9 %
thickness read with absorption       49.19 nm
roughness assumed                    0.5 nm
reflectivity factor at q = 2 1/nm    0.37
thickness read with roughness        49.21 nm
oxide and metal thickness            3.0, 46.19 nm
thickness read with oxide            49.39 nm
STRESS
stress with simple thickness         200.5 MPa
stress with corrected thickness      203.3 MPa
stress if only the metal carries it  216.5 MPa
all good
```
